# Cubic Quartic Anisotropy in Axes Parallel and Perpendicular to [111]: test program

```python
"""
Result under test: for P = p*n + s*(cos(phi)*a + sin(phi)*b), with
n=[111]/sqrt3, a=[2,-1,-1]/sqrt6, b=[0,1,-1]/sqrt2,
  sum Pi^4 = p^4/3 + 2 p^2 s^2 + (2 sqrt2/3) p s^3 cos(3 phi) + s^4/2.
Consequences are tested for the energy density
  f = -A P^2/2 + B P^4/4 + (K/4) sum Pi^4 + D P1^2 P2^2 P3^2 - E.P
where D = 0 except when this one sixth-order term is sized.
Units: P in uC/cm2, E in MV/cm, f in J/cm3 (their product).
A is in MV cm/uC; B and K are in (MV/cm)/(uC/cm2)^3.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar

# Exact algebra: expand the cubic components and compare polynomials.
p, x, y = sp.symbols("p x y", real=True)
comps = [p/sp.sqrt(3) + 2*x/sp.sqrt(6),
         p/sp.sqrt(3) - x/sp.sqrt(6) + y/sp.sqrt(2),
         p/sp.sqrt(3) - x/sp.sqrt(6) - y/sp.sqrt(2)]
s2 = x**2 + y**2
threefold = x**3 - 3*x*y**2
quartic = (p**4/3 + 2*p**2*s2
           + 2*sp.sqrt(2)/3*p*threefold + s2**2/2)
assert sp.expand(sum(c**4 for c in comps) - quartic) == 0
pairs = sum(comps[i]**2*comps[j]**2 for i, j in ((0, 1), (0, 2), (1, 2)))
pair_form = p**4/3 + s2**2/4 - sp.sqrt(2)/3*p*threefold
assert sp.expand(pairs - pair_form) == 0

n = np.array([1, 1, 1])/np.sqrt(3)
a = np.array([2, -1, -1])/np.sqrt(6)
b = np.array([0, 1, -1])/np.sqrt(2)

# Angular harmonics of the directly computed quartic, for both signs of p.
phis = 2*np.pi*np.arange(24)/24
for par, perp in ((1.3, 0.7), (-1.3, 0.7), (0.4, 1.1)):
    values = np.array([np.sum((par*n + perp*(np.cos(t)*a
                       + np.sin(t)*b))**4) for t in phis])
    harmonics = np.fft.rfft(values)/len(phis)
    expected = np.sqrt(2)/3*par*perp**3
    assert abs(harmonics[3] - expected) < 1e-12
    others = np.delete(harmonics, [0, 3])
    assert np.max(np.abs(others)) < 1e-12

# Energy and derivatives generated from the definition.
P1, P2, P3, As, Bs, Ks, Ds = sp.symbols("P1 P2 P3 A B K D")
vec = (P1, P2, P3)
norm2 = P1**2 + P2**2 + P3**2
f_sym = (-As*norm2/2 + Bs*norm2**2/4
         + Ks*(P1**4 + P2**4 + P3**4)/4 + Ds*(P1*P2*P3)**2)
args = vec + (As, Bs, Ks, Ds)
f_num = sp.lambdify(args, f_sym, "numpy")
g_num = sp.lambdify(args, [sp.diff(f_sym, v) for v in vec], "numpy")
h_num = sp.lambdify(args, sp.hessian(f_sym, vec).tolist(), "numpy")

P0, A, K = 30.0, 0.05, 5e-5
B = A/P0**2 - K/3
coef = (A, B, K, 0.0)


def energy(P, co=coef):
    return float(f_num(*P, *co))


def gradient(P, co=coef):
    return np.array(g_num(*P, *co), dtype=float)


def hessian(P, co=coef):
    return np.array(h_num(*P, *co), dtype=float)


def stationary(start, field, co=coef):
    """Newton solution of grad f_sym = field; None if not converged."""
    P = np.array(start, dtype=float)
    for _ in range(80):
        step = np.linalg.solve(hessian(P, co), field - gradient(P, co))
        P = P + step
        if np.linalg.norm(step) < 1e-10:
            return P
    return None


def cubic_coefficient(P, co=coef):
    """One sixth of the third derivative of f along a."""
    h = 0.01
    change = hessian(P + h*a, co) - hessian(P - h*a, co)
    return float(a @ change @ a)/(12*h)


zero = np.zeros(3)
ground = stationary(28*n + 0.3*a + 0.2*b, zero)
assert np.allclose(ground, P0*n, atol=1e-7)
k_perp = 2*K*P0**2/3
c3 = np.sqrt(2)*K*P0/6
H0 = hessian(ground)
assert np.allclose(np.linalg.eigvalsh(H0), [k_perp, k_perp, 2*A],
                   rtol=1e-7)
assert abs(n @ H0 @ n - 2*A) < 1e-8
assert abs(cubic_coefficient(ground)/c3 - 1) < 1e-6


def transverse(E):
    toward_0 = stationary(ground, E*a) @ a
    toward_pi = -(stationary(ground, -E*a) @ a)
    deflection = stationary(ground, E*b) @ a
    return toward_0, toward_pi, deflection


# Weak field: remaining relative error is of second order in the field.
E_weak = 0.002
t0, tpi, tdef = transverse(E_weak)
second = 3*c3*E_weak**2/k_perp**3
assert abs((tpi - t0)/(2*second) - 1) < 0.01
assert abs(tdef/second - 1) < 0.01
E_use = 0.02
r0, rpi, rdef = transverse(E_use)
second_use = 3*c3*E_use**2/k_perp**3

# Barrier between [111] and [-111]: minimize over P2,P3 at each P1.
f111 = energy(ground)
profile = []
edge = P0/np.sqrt(3)
for P1_fixed in np.linspace(-edge, edge, 21):
    res = minimize(lambda q: energy((P1_fixed, q[0], q[1])),
                   [18.0, 19.0],
                   jac=lambda q: gradient((P1_fixed, q[0], q[1]))[1:])
    profile.append(res.fun - f111)
barrier = A**2/4*(1/(B + K/3) - 1/(B + K/2))
assert abs(max(profile) - barrier) < 1e-5
assert int(np.argmax(profile)) == 10
rigid = energy(P0*np.array([0, 1, 1])/np.sqrt(2)) - f111
assert abs(rigid - K*P0**4/24) < 1e-9


def uniform_limit(direction):
    """Follow the initial well until it loses stability."""
    P, E, dE = ground.copy(), 0.0, 0.00025
    while E < 2.0:
        new = stationary(P, (E + dE)*direction)
        if new is None or np.linalg.norm(new - P) > 3:
            return E
        if np.linalg.eigvalsh(hessian(new))[0] <= 0:
            return E
        P, E = new, E + dE
    raise RuntimeError("no instability found")


limit_pi = uniform_limit(-a)
limit_0 = uniform_limit(a)
roots = np.roots([1, 0, -3, -4])
ratio = float(roots[np.argmin(np.abs(roots.imag))].real)
y_limit = np.sqrt(A/(B*(ratio**2 + 2) + 3*K))
limit_0_formula = 2*np.sqrt(6)*K*y_limit**3
assert abs(limit_0 - limit_0_formula) < 0.0006  # field step
assert limit_pi < limit_0

# Terms of the quartic anisotropy energy on a cone about [111].
theta = np.radians(20.0)
par, perp = P0*np.cos(theta), P0*np.sin(theta)
terms = K/4*np.array([par**4/3, 2*par**2*perp**2,
                      2*np.sqrt(2)/3*par*perp**3, perp**4/2])
cone_0 = K/4*np.sum((par*n + perp*a)**4)
cone_pi = K/4*np.sum((par*n - perp*a)**4)
assert abs(terms.sum() - cone_0) < 1e-10
assert abs(terms.sum() - 2*terms[2] - cone_pi) < 1e-10

# One of the three cubic sixth-order invariants, with an assumed positive
# energy in the [111] state; the others are left out, and D may be negative.
sixth_energy = 0.5
D = 27*sixth_energy/P0**6
co6 = (A, B, K, D)
P6 = stationary(ground, zero, co6)
p6 = P6 @ n
k6 = a @ hessian(P6, co6) @ a
c6 = cubic_coefficient(P6, co6)
assert abs(k6/(2*K*p6**2/3 - 4*D*p6**4/9) - 1) < 1e-7
assert abs(c6/(np.sqrt(2)*K*p6/6 + np.sqrt(2)*D*p6**3/27) - 1) < 1e-5

# Shear relaxation: energy C x^2/2 - g x Pi Pj for each shear strain x.
C44_GPa, shear = 100.0, 0.003
C44 = C44_GPa*1e9/1e6
g_shear = C44*shear/(P0**2/3)
K_shear = g_shear**2/C44
trial = np.array([20.0, 11.0, 7.0])
relaxed = 0.0
for i, j in ((0, 1), (0, 2), (1, 2)):
    q = trial[i]*trial[j]
    relaxed += minimize_scalar(
        lambda u: C44*(u/1000)**2/2 - g_shear*(u/1000)*q).fun
shape = np.sum(trial**4) - np.sum(trial**2)**2
assert abs(relaxed/(K_shear/4*shape) - 1) < 1e-6

# Electrostatic, thermal and temperature scales.
stiff_SI = 1e8/1e-2
chi_par = 1/(const.epsilon_0*2*A*stiff_SI)
chi_perp = 1/(const.epsilon_0*k_perp*stiff_SI)
depol = 1/(const.epsilon_0*stiff_SI)
temperature, cell_nm, cube_nm = 300.0, 0.4, 10.0
kT = const.k*temperature
barrier_cell = barrier*1e6*(cell_nm*1e-9)**3
barrier_cube = barrier*1e6*(cube_nm*1e-9)**3
curie_constant, warming = 1.5e5, 10.0
A_drop = warming/(const.epsilon_0*curie_constant)/stiff_SI
co_warm = (A - A_drop, B, K, 0.0)
P_warm = stationary(ground, zero, co_warm)
k_warm = a @ hessian(P_warm, co_warm) @ a
assert abs(k_warm/k_perp - (1 - A_drop/A)) < 1e-7
coercive, breakdown = 0.05, 1.0
meV = const.e/1000

print(f"input p0 = {P0:.1f} uC/cm2")
print(f"input A = {A:.3f} MV cm/uC")
print(f"input K = {K:.3e} (MV/cm)/(uC/cm2)^3")
print(f"derived B = {B:.4e} (MV/cm)/(uC/cm2)^3")
print(f"cone angle = {np.degrees(theta):.1f} deg")
print(f"cone p = {par:.3f} uC/cm2")
print(f"cone s = {perp:.3f} uC/cm2")
print(f"cone p^4 term = {terms[0]:.4f} J/cm3")
print(f"cone p^2 s^2 term = {terms[1]:.4f} J/cm3")
print(f"cone threefold term at phi=0 = {terms[2]:.4f} J/cm3")
print(f"cone s^4 term = {terms[3]:.4f} J/cm3")
print(f"cone direct sum at phi=0 = {cone_0:.4f} J/cm3")
print(f"cone direct sum at phi=180 deg = {cone_pi:.4f} J/cm3")
print(f"longitudinal stiffness = {2*A:.4f} MV cm/uC")
print(f"transverse stiffness k = {k_perp:.4f} MV cm/uC")
print(f"cubic coefficient c = {c3:.4e} (MV/cm)/(uC/cm2)^2")
print(f"longitudinal susceptibility (SI) = {chi_par:.1f}")
print(f"transverse susceptibility (SI) = {chi_perp:.1f}")
print(f"applied transverse field = {E_use:.3f} MV/cm")
print(f"linear response E/k = {E_use/k_perp:.4f} uC/cm2")
print(f"second-order part 3cE^2/k^3 = {second_use:.4f} uC/cm2")
print(f"full response, phi=0 = {r0:.4f} uC/cm2")
print(f"full response, phi=180 deg = {rpi:.4f} uC/cm2")
print(f"full deflection along a, field on b = {rdef:.4f} uC/cm2")
print(f"well depth = {-f111:.3f} J/cm3")
print(f"barrier, fixed length = {rigid:.4f} J/cm3")
print(f"barrier, relaxed = {barrier:.4f} J/cm3")
print(f"cell edge (rough input) = {cell_nm:.2f} nm")
print(f"relaxed barrier per cell = {barrier_cell/meV:.3f} meV")
print(f"uniform limit, phi=180 deg = {limit_pi:.3f} MV/cm")
print(f"uniform limit, phi=0 = {limit_0:.3f} MV/cm")
print(f"phi=0 limit, closed form = {limit_0_formula:.4f} MV/cm")
print(f"cubic estimate, phi=180 = {k_perp**2/(12*c3):.3f} MV/cm")
print(f"cubic estimate, phi=0 = {k_perp**2/(4*c3):.3f} MV/cm")
print(f"sixth-order D term: energy (rough input) = {sixth_energy:.2f} J/cm3")
print(f"sixth-order D term: p0 becomes {p6:.2f} uC/cm2")
print(f"sixth-order D term: change of k = {100*(k6/k_perp-1):.1f} %")
print(f"sixth-order D term: change of c = {100*(c6/c3-1):.1f} %")
print(f"shear modulus (rough input) = {C44_GPa:.0f} GPa")
print(f"shear strain (rough input) = {shear:.4f}")
print(f"shear relaxation share of K = {100*K_shear/K:.1f} %")
print(f"unscreened depolarizing slope = {depol:.2f} MV cm/uC")
print(f"depolarizing slope / k = {depol/k_perp:.0f}")
print(f"temperature = {temperature:.0f} K")
print(f"thermal energy = {kT/meV:.2f} meV")
print(f"cube edge for thermal test = {cube_nm:.0f} nm")
print(f"barrier of that cube / kT = {barrier_cube/kT:.0f}")
print(f"Curie constant (rough input) = {curie_constant:.2e} K")
print(f"warming = {warming:.0f} K")
print(f"change of k on warming = {100*(k_warm/k_perp-1):.2f} %")
print(f"domain coercive field (rough input) = {coercive:.2f} MV/cm")
print(f"lower transverse-field limit / coercive = {limit_pi/coercive:.2f}")
print(f"film breakdown field (rough input) = {breakdown:.1f} MV/cm")
print(f"upper transverse-field limit / breakdown = {limit_0/breakdown:.2f}")
print("tests ok")
```

It prints:

```
input p0 = 30.0 uC/cm2
input A = 0.050 MV cm/uC
input K = 5.000e-05 (MV/cm)/(uC/cm2)^3
derived B = 3.8889e-05 (MV/cm)/(uC/cm2)^3
cone angle = 20.0 deg
cone p = 28.191 uC/cm2
cone s = 10.261 uC/cm2
cone p^4 term = 2.6316 J/cm3
cone p^2 s^2 term = 2.0917 J/cm3
cone threefold term at phi=0 = 0.3589 J/cm3
cone s^4 term = 0.0693 J/cm3
cone direct sum at phi=0 = 5.1514 J/cm3
cone direct sum at phi=180 deg = 4.4337 J/cm3
longitudinal stiffness = 0.1000 MV cm/uC
transverse stiffness k = 0.0300 MV cm/uC
cubic coefficient c = 3.5355e-04 (MV/cm)/(uC/cm2)^2
longitudinal susceptibility (SI) = 112.9
transverse susceptibility (SI) = 376.5
applied transverse field = 0.020 MV/cm
linear response E/k = 0.6667 uC/cm2
second-order part 3cE^2/k^3 = 0.0157 uC/cm2
full response, phi=0 = 0.6524 uC/cm2
full response, phi=180 deg = 0.6840 uC/cm2
full deflection along a, field on b = 0.0158 uC/cm2
well depth = 11.250 J/cm3
barrier, fixed length = 1.6875 J/cm3
barrier, relaxed = 1.4674 J/cm3
cell edge (rough input) = 0.40 nm
relaxed barrier per cell = 0.586 meV
uniform limit, phi=180 deg = 0.139 MV/cm
uniform limit, phi=0 = 0.323 MV/cm
phi=0 limit, closed form = 0.3236 MV/cm
cubic estimate, phi=180 = 0.212 MV/cm
cubic estimate, phi=0 = 0.636 MV/cm
sixth-order D term: energy (rough input) = 0.50 J/cm3
sixth-order D term: p0 becomes 29.10 uC/cm2
sixth-order D term: change of k = -25.6 %
sixth-order D term: change of c = 3.8 %
shear modulus (rough input) = 100 GPa
shear strain (rough input) = 0.0030
shear relaxation share of K = 20.0 %
unscreened depolarizing slope = 11.29 MV cm/uC
depolarizing slope / k = 376
temperature = 300 K
thermal energy = 25.85 meV
cube edge for thermal test = 10 nm
barrier of that cube / kT = 354
Curie constant (rough input) = 1.50e+05 K
warming = 10 K
change of k on warming = -1.51 %
domain coercive field (rough input) = 0.05 MV/cm
lower transverse-field limit / coercive = 2.78
film breakdown field (rough input) = 1.0 MV/cm
upper transverse-field limit / breakdown = 0.32
tests ok
```
